# Correcting Kelvin contact resistivity for current flow around an undersized contact: test program

```python
"""Cross-bridge Kelvin resistor: apparent versus true contact resistivity.

Result under test: rho_app = R*A = rho_c + A*(V_tap - V_mean)/I, where the last
term is caused mainly by current flowing round a contact narrower than its arms.
Symbols: Rs sheet resistance, rho_c true contact resistivity, A = L*L contact
area, W arm width, flange = (W-L)/2, Lt = sqrt(rho_c/Rs) transfer length,
V_tap potential of the currentless arm, V_mean mean sheet potential under the
contact, S = d(rho_app)/d(rho_c). Metal potential is zero.
Solvers return potentials divided by Rs*I, so they are pure numbers.
Lengths are in micrometres unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

UM2_TO_CM2 = 1e-8


def solve_device(W, L, Lt, n=100, arm=1.2, under_ratio=1.0):
    """Finite volumes on the L-shaped sheet; n cells across an arm.

    under_ratio is the sheet resistance under the contact divided by Rs.
    arm is the arm length over W; arm=0 closes the tap mouth and injects
    the current uniformly at the left side of the corner square.
    """
    h = W / n
    m = int(round(arm * n))
    d = int(round((W - L) / (2 * h)))
    assert abs(d * h - (W - L) / 2) < 1e-9 * W
    size = n + m
    ix, iy = np.meshgrid(np.arange(size), np.arange(size), indexing="ij")
    active = (iy < n) | (ix >= m)
    contact = ((ix >= m + d) & (ix < m + n - d) & (iy >= d) & (iy < n - d))
    number = -np.ones((size, size), dtype=int)
    count = int(active.sum())
    number[active] = np.arange(count)
    sigma = np.where(contact, 1.0 / under_ratio, 1.0)
    diagonal = np.where(contact, (h / Lt) ** 2, 0.0)[active]
    rows, cols, vals = [], [], []
    for first, second in (((slice(None, -1), slice(None)),
                           (slice(1, None), slice(None))),
                          ((slice(None), slice(None, -1)),
                           (slice(None), slice(1, None)))):
        both = active[first] & active[second]
        i, j = number[first][both], number[second][both]
        s1, s2 = sigma[first][both], sigma[second][both]
        g = 2 * s1 * s2 / (s1 + s2)
        diagonal += np.bincount(i, g, count) + np.bincount(j, g, count)
        rows += [i, j]
        cols += [j, i]
        vals += [-g, -g]
    rows.append(np.arange(count))
    cols.append(np.arange(count))
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(count, count)).tocsc()
    left_end = number[0, :n]
    top_end = number[m:, size - 1]
    load = np.zeros((count, 2))
    load[left_end, 0] = 1.0 / n
    load[top_end, 1] = 1.0 / n
    factor = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    v = factor.solve(load)
    cells = number[contact]
    grid = np.full((size, size), np.nan)
    grid[active] = v[:, 0]
    return dict(tap=v[top_end, 0].mean(), mean=v[cells, 0].mean(),
                peak=v[cells, 0].max(), grid=grid, m=m, d=d, n=n,
                S=L**2 * h**2 * np.sum(v[cells, 0] * v[cells, 1]) / Lt**4)


def edge_currents(out):
    """Fractions of I crossing the front, tap-side, opposite and far edges."""
    v, m, d, n = out["grid"], out["m"], out["d"], out["n"]
    xs, ys = slice(m + d, m + n - d), slice(d, n - d)
    front = np.sum(v[m + d - 1, ys] - v[m + d, ys])
    tap_side = np.sum(v[xs, n - d] - v[xs, n - d - 1])
    opposite = np.sum(v[xs, d - 1] - v[xs, d])
    far = np.sum(v[m + n - d, ys] - v[m + n - d - 1, ys])
    return np.array([front, tap_side, opposite, far])


def galerkin_tap(L_over_W, Lt_over_W, degree):
    """Legendre solution in the corner square with exact infinite arms."""
    norm = np.sqrt(2 * np.arange(degree + 1) + 1.0)
    z, w = leg.leggauss(500)
    x, w = (z + 1) / 2, w / 2
    basis = leg.legvander(z, degree) * norm
    slope = 2 * leg.legvander(z, degree - 1) @ leg.legder(np.eye(degree + 1))
    slope = slope * norm
    stiff = slope.T @ (w[:, None] * slope)
    zc, wc = leg.leggauss(degree + 5)
    under = leg.legvander(L_over_W * zc, degree) * norm
    mass_c = under.T @ ((wc * L_over_W / 2)[:, None] * under)
    k = np.pi * np.arange(1, 251)
    f = basis.T @ (w[:, None] * np.cos(np.outer(x, k)))
    arm_term = (f * (2 * k)) @ f.T
    one = np.eye(degree + 1)
    at_left = norm * (-1.0) ** np.arange(degree + 1)
    at_top = norm
    matrix = (np.kron(stiff, one) + np.kron(one, stiff)
              + np.kron(mass_c, mass_c) / Lt_over_W**2
              + np.kron(np.outer(at_left, at_left), arm_term)
              + np.kron(arm_term, np.outer(at_top, at_top)))
    coeff = np.linalg.solve(matrix, np.kron(at_left, one[0]))
    return float(np.kron(one[0], at_top) @ coeff)


def closed_mouth_excess(W, L, terms=400):
    """Series for (V_tap-V_mean)/(Rs*I), closed mouth, very large Lt."""
    flange = (W - L) / 2
    order = np.arange(1, terms + 1)
    k = order * np.pi / W
    s = (np.sin(k * (flange + L)) - np.sin(k * flange)) / (k * L)
    double = np.sum(np.outer(s**2, s**2)
                    / (order[:, None] ** 2 + order[None, :] ** 2))
    return flange * (L + 3 * flange) / (3 * W**2) + 4 / np.pi**2 * double


def transfer_length(rho_c, Rs):
    return 1e4 * np.sqrt(rho_c / Rs)


def apparent(rho_c, Rs, W, L, **kw):
    out = solve_device(W, L, transfer_length(rho_c, Rs), **kw)
    return Rs * out["tap"] * L**2 * UM2_TO_CM2, out


def infer(reading, Rs, W, L, start):
    """Newton inversion of an apparent resistivity; returns value and steps."""
    rho = start
    for step in range(1, 16):
        value, out = apparent(rho, Rs, W, L)
        new = rho - (value - reading) / out["S"]
        if new <= 0:
            new = rho / 3
        if abs(new - rho) < 1e-6 * rho:
            return new, step
        rho = new
    raise AssertionError("Newton inversion did not converge")


# Rough typical values for a heavily implanted n-type 4H-SiC layer.
Rs, rho_c, W, L = 200.0, 1e-6, 10.0, 6.0
thickness_cm, current = 0.3e-4, 1e-4
area = L**2 * UM2_TO_CM2
Lt = transfer_length(rho_c, Rs)
print(f"Rs = {Rs:.0f} ohm/sq; true rho_c = {rho_c:.2e} ohm cm2")
print(f"W = {W:.1f} um; L = {L:.1f} um; flange = {(W-L)/2:.1f} um")
print(f"transfer length Lt = {Lt:.4f} um; contact area = {area:.2e} cm2")

# Solvable limit: finite volumes against the cosine series.
box = solve_device(W, L, 30 * W, arm=0)
box_fv = box["tap"] - box["mean"]
box_series = closed_mouth_excess(W, L)
assert abs(box_fv / box_series - 1) < 5e-3
print(f"closed mouth, large Lt: excess/Rs = {box_fv:.5f} (grid), "
      f"{box_series:.5f} (series)")
open_large = solve_device(W, L, 30 * W)
open_excess = open_large["tap"] - open_large["mean"]
print(f"both arms attached, large Lt: excess/Rs = {open_excess:.5f}")

# Full device: finite volumes against the Legendre solution.
coarse_tap = galerkin_tap(L / W, Lt / W, 28)
reference_tap = galerkin_tap(L / W, Lt / W, 36)
assert abs(coarse_tap / reference_tap - 1) < 5e-3
print(f"Legendre R: degree 28 {Rs*coarse_tap:.4f} ohm, "
      f"degree 36 {Rs*reference_tap:.4f} ohm")
errors = {}
for n in (25, 50, 100):
    rho_app, base = apparent(rho_c, Rs, W, L, n=n)
    errors[n] = base["tap"] / reference_tap - 1
    print(f"grid n = {n}: R = {Rs*base['tap']:.4f} ohm; "
          f"deviation from Legendre {100*errors[n]:+.2f} %")
# Re-entrant corner singularity limits the grid accuracy.
assert abs(errors[100]) < 0.02 and abs(errors[100]) < abs(errors[25])
assert abs(base["mean"] * Rs * area / rho_c - 1) < 1e-8
excess = base["tap"] - base["mean"]
print(f"ideal R = rho_c/A = {rho_c/area:.4f} ohm; "
      f"excess R = {Rs*excess:.4f} ohm")
print(f"apparent rho = {rho_app:.3e} ohm cm2; "
      f"inflation factor = {rho_app/rho_c:.3f}")

# Where the current enters, and the same contact without a flange.
edges = edge_currents(base)
assert abs(edges.sum() - 1) < 1e-8 and np.all(edges > 0)
print("current share by edge: front {:.3f}, tap side {:.3f}, "
      "opposite side {:.3f}, far {:.3f}".format(*edges))
control = solve_device(L, L, Lt)
control_excess = control["tap"] - control["mean"]
control_leg = galerkin_tap(1.0, Lt / L, 36) - (Lt / L) ** 2
assert 0 < control_excess < 0.1 * excess
assert 0 < control_leg < 0.1 * excess
print(f"no flange (W = L = {L:.0f} um): excess R = {Rs*control_excess:.4f} "
      f"ohm (grid), {Rs*control_leg:.4f} ohm (Legendre)")

# Sensitivity from the current overlap against a direct difference.
S = base["S"]
up, _ = apparent(1.01 * rho_c, Rs, W, L)
down, _ = apparent(0.99 * rho_c, Rs, W, L)
S_difference = (up - down) / (0.02 * rho_c)
assert S > 0 and abs(S / S_difference - 1) < 2e-3
print(f"slope S = {S:.4f} (overlap), {S_difference:.4f} (difference)")

# Sweep of the true resistivity and the floor under every reading.
previous = np.inf
for rho in (1e-4, 1e-5, 1e-6, 3e-7):
    value, out = apparent(rho, Rs, W, L)
    assert rho < value < previous
    previous = value
    print(f"true {rho:.1e} -> apparent {value:.3e} ohm cm2; "
          f"factor {value/rho:.3f}; excess R {Rs*(out['tap']-out['mean']):.3f} ohm")
# A pinned cell centre lies half a cell inside the edge: first-order error.
pinned = [solve_device(W, L, 1e-3, n=n)["tap"] for n in (50, 100)]
floor = Rs * area * (2 * pinned[1] - pinned[0])
assert 0 < floor < previous
print(f"floor for rho_c -> 0: {floor:.3e} ohm cm2 (extrapolated grid), "
      f"{Rs*area*pinned[1]:.3e} (n = 100)")

# Sweep of contact size at fixed arm width.
last_excess = 0.0
for side in (8.0, 6.0, 4.0, 2.0):
    value, out = apparent(rho_c, Rs, W, side)
    side_excess = Rs * (out["tap"] - out["mean"])
    assert side_excess > last_excess
    last_excess = side_excess
    print(f"L = {side:.0f} um: excess R = {side_excess:.3f} ohm; "
          f"apparent = {value:.3e} ohm cm2; factor {value/rho_c:.3f}")

# Inversion of a synthetic reading made by the other solver.
reading = Rs * reference_tap * area
found, steps = infer(reading, Rs, W, L, start=reading)
assert abs(found / rho_c - 1) < 0.10
print(f"synthetic reading {reading:.3e} -> inferred rho_c = {found:.3e} "
      f"ohm cm2 in {steps} Newton steps")
gain_R = rho_app / (S * rho_c)
gain_Rs = -(rho_app - S * rho_c) / (S * rho_c)
# Central difference of complete inversions, at the unperturbed model reading.
high, _ = infer(rho_app, 1.005 * Rs, W, L, start=rho_c)
low, _ = infer(rho_app, 0.995 * Rs, W, L, start=rho_c)
gain_direct = (high - low) / (0.01 * rho_c)
assert abs(gain_direct / gain_Rs - 1) < 0.03
high_R, _ = infer(1.005 * rho_app, Rs, W, L, start=rho_c)
low_R, _ = infer(0.995 * rho_app, Rs, W, L, start=rho_c)
gain_R_direct = (high_R - low_R) / (0.01 * rho_c)
assert abs(gain_R_direct / gain_R - 1) < 0.03
print(f"change of inferred rho_c per +1 % in R: {gain_R:+.2f} % "
      f"(direct {gain_R_direct:+.2f} %)")
print(f"change of inferred rho_c per +1 % in Rs: {gain_Rs:+.2f} % "
      f"(direct {gain_direct:+.2f} %)")

# Neglected effects, sized with rough material values.
depth, t, bulk, J = sp.symbols("depth t bulk J", positive=True)
potential = sp.integrate(bulk * J * (1 - depth / t), (depth, 0, depth))
mean_drop = sp.integrate(potential, (depth, 0, t)) / t
assert sp.simplify(mean_drop - bulk * J * t / 3) == 0
vertical = Rs * thickness_cm**2 / 3
c_axis_ratio = 0.8
print(f"vertical spreading term = {vertical:.2e} ohm cm2; with c-axis "
      f"resistivity ratio {c_axis_ratio:.1f}: {c_axis_ratio*vertical:.2e}")
metal_sheet = 0.05
print(f"metal sheet {metal_sheet:.2f} ohm/sq: rough ceiling on error "
      f"{metal_sheet*area:.2e} ohm cm2")
for ratio in (0.5, 2.0):
    value, _ = apparent(rho_c, Rs, W, L, under_ratio=ratio)
    print(f"sheet resistance under contact x {ratio:.1f}: "
          f"apparent = {value:.3e} ohm cm2")
q, kB, hbar = const.e, const.k, const.hbar
mobility, mass, eps_r, valleys, dos_mass = 30.0, 0.33, 9.7, 3, 0.37
barrier = 1.0
density = 1 / (q * mobility * Rs * thickness_cm)
Nc = (2e-6 * valleys * (dos_mass * const.m_e * kB * 300
                        / (2 * np.pi * hbar**2)) ** 1.5)
eps = eps_r * const.epsilon_0
E00 = hbar / 2 * np.sqrt(density * 1e6 / (mass * const.m_e * eps))
depletion_nm = 1e9 * np.sqrt(2 * eps * barrier / (q * density * 1e6))
print(f"rough inputs: mobility {mobility:.0f} cm2/Vs, tunnel mass {mass:.2f}, "
      f"eps_r {eps_r:.1f}, barrier {barrier:.1f} eV")
print(f"electron density = {density:.2e} cm-3; Nc(300 K) = {Nc:.2e} cm-3; "
      f"ratio {density/Nc:.2f}")
print(f"E00 = {1e3*E00:.1f} meV; kT = {1e3*kB*300/q:.1f} meV at 300 K, "
      f"{1e3*kB*573/q:.1f} meV at 573 K")
print(f"depletion width = {depletion_nm:.2f} nm of "
      f"{1e7*thickness_cm:.0f} nm layer")
print(f"at I = {1e3*current:.1f} mA: highest cell-centre contact voltage = "
      f"{1e3*Rs*current*base['peak']:.3f} mV; arm field = "
      f"{Rs*current/(W*1e-4):.1f} V/cm")
print("all assertions hold")
```

Printed output:

```
Rs = 200 ohm/sq; true rho_c = 1.00e-06 ohm cm2
W = 10.0 um; L = 6.0 um; flange = 2.0 um
transfer length Lt = 0.7071 um; contact area = 3.60e-07 cm2
closed mouth, large Lt: excess/Rs = 0.08371 (grid), 0.08368 (series)
both arms attached, large Lt: excess/Rs = 0.09329
Legendre R: degree 28 16.7524 ohm, degree 36 16.7552 ohm
grid n = 25: R = 16.8609 ohm; deviation from Legendre +0.63 %
grid n = 50: R = 16.7598 ohm; deviation from Legendre +0.03 %
grid n = 100: R = 16.7489 ohm; deviation from Legendre -0.04 %
ideal R = rho_c/A = 2.7778 ohm; excess R = 13.9712 ohm
apparent rho = 6.030e-06 ohm cm2; inflation factor = 6.030
current share by edge: front 0.657, tap side 0.177, opposite side 0.144, far 0.022
no flange (W = L = 6 um): excess R = 0.1611 ohm (grid), 0.1731 ohm (Legendre)
slope S = 1.6006 (overlap), 1.6006 (difference)
true 1.0e-04 -> apparent 1.067e-04 ohm cm2; factor 1.067; excess R 18.494 ohm
true 1.0e-05 -> apparent 1.626e-05 ohm cm2; factor 1.626; excess R 17.382 ohm
true 1.0e-06 -> apparent 6.030e-06 ohm cm2; factor 6.030; excess R 13.971 ohm
true 3.0e-07 -> apparent 4.685e-06 ohm cm2; factor 15.615; excess R 12.179 ohm
floor for rho_c -> 0: 3.292e-06 ohm cm2 (extrapolated grid), 3.439e-06 (n = 100)
L = 8 um: excess R = 4.705 ohm; apparent = 4.011e-06 ohm cm2; factor 4.011
L = 6 um: excess R = 13.971 ohm; apparent = 6.030e-06 ohm cm2; factor 6.030
L = 4 um: excess R = 28.640 ohm; apparent = 5.582e-06 ohm cm2; factor 5.582
L = 2 um: excess R = 52.820 ohm; apparent = 3.113e-06 ohm cm2; factor 3.113
synthetic reading 6.032e-06 -> inferred rho_c = 1.001e-06 ohm cm2 in 5 Newton steps
change of inferred rho_c per +1 % in R: +3.77 % (direct +3.77 %)
change of inferred rho_c per +1 % in Rs: -2.77 % (direct -2.77 %)
vertical spreading term = 6.00e-08 ohm cm2; with c-axis resistivity ratio 0.8: 4.80e-08
metal sheet 0.05 ohm/sq: rough ceiling on error 1.80e-08 ohm cm2
sheet resistance under contact x 0.5: apparent = 5.430e-06 ohm cm2
sheet resistance under contact x 2.0: apparent = 6.876e-06 ohm cm2
rough inputs: mobility 30 cm2/Vs, tunnel mass 0.33, eps_r 9.7, barrier 1.0 eV
electron density = 3.47e+19 cm-3; Nc(300 K) = 1.69e+19 cm-3; ratio 2.05
E00 = 61.1 meV; kT = 25.9 meV at 300 K, 49.4 meV at 573 K
depletion width = 5.56 nm of 300 nm layer
at I = 0.1 mA: highest cell-centre contact voltage = 2.154 mV; arm field = 20.0 V/cm
all assertions hold
```
